# Does a lighter effective mass lower the ballistic contact resistivity limit?: test program

```python
"""Ballistic (Sharvin) limit of a contact at fixed electron density.

Result under test: one isotropic degenerate valley has conductance per area
G/A = (2 e^2/h) kF^2/(4 pi), kF = (3 pi^2 n)^(1/3), whatever its mass.
n: density of both spins; modes: transverse modes per area and per spin;
masses: in free-electron masses; alpha: nonparabolicity, E(1+alpha E)=C k^2/m.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m0), eV nm^2
G0 = 2 * sc.e**2 / sc.h                          # siemens, both spins
KT = sc.k * 300 / sc.e                           # eV


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def band(mx, my, mz, alpha=0.0):
    def energy(kx, ky, kz):
        g = C * (kx**2 / mx + ky**2 / my + kz**2 / mz)
        return g if alpha == 0 else (np.sqrt(1 + 4 * alpha * g) - 1) / (2 * alpha)
    return energy


def occupied_integrals(energy, mu):
    """Density and injected-current integral over the occupied region."""
    u, wu = gauss(0, 1, 32)
    phi = 2 * np.pi * np.arange(32) / 32
    s = np.sqrt(1 - u**2)
    dx = u[:, None] + 0 * phi
    dy, dz = s[:, None] * np.cos(phi), s[:, None] * np.sin(phi)
    low, high = np.zeros_like(dx), np.full_like(dx, 40.0)
    for _ in range(56):
        mid = (low + high) / 2
        inside = energy(mid * dx, mid * dy, mid * dz) < mu
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    edge = ((low + high) / 2)[:, :, None]
    r, wr = gauss(0, 1, 12)
    k = edge * r
    volume = k**2 * edge * wr * wu[:, None, None] * 2 * np.pi / 32
    kx, ky, kz = k * dx[:, :, None], k * dy[:, :, None], k * dz[:, :, None]
    h = 1e-4
    slope = (energy(kx + h, ky, kz) - energy(kx - h, ky, kz)) / (2 * h)
    density = 4 * volume.sum() / (2 * np.pi)**3
    return density, (slope * volume).sum() / (2 * np.pi)**2


def response(energy, mu):
    """Density of states and modes per area from a small change of mu."""
    d = 1e-3 * mu
    n1, j1 = occupied_integrals(energy, mu - d)
    n2, j2 = occupied_integrals(energy, mu + d)
    return (n2 - n1) / (2 * d), (j2 - j1) / (2 * d)


def at_density(energy, n):
    mu = brentq(lambda m: occupied_integrals(energy, m)[0] - n, 1e-4, 5, xtol=1e-12)
    dos, modes = response(energy, mu)
    return mu, dos, modes


def fermi_k(n):
    return (3 * np.pi**2 * n)**(1 / 3)


def resistivity(modes):
    return 1e-14 / (G0 * modes)                  # ohm cm^2


def thermal_grid(mu):
    e, w = gauss(max(0.0, mu - 40 * KT), max(mu, 0.0) + 40 * KT, 400)
    return e, w / (4 * KT * np.cosh((e - mu) / (2 * KT))**2)


def thermal(n, mass, alpha=0.0):
    """Chemical potential and thermally averaged modes at 300 K."""
    def moments(mu):
        e, w = thermal_grid(mu)
        k = np.sqrt(mass * e * (1 + alpha * e) / C)
        return (w * k**3).sum() / (3 * np.pi**2), (w * k**2).sum() / (4 * np.pi)
    mu = brentq(lambda m: moments(m)[0] / n - 1, -30 * KT, 5, xtol=1e-13)
    return mu, moments(mu)[1]


K_METAL = 12.0                                   # 1/nm, free-electron metal


def transmission(kx, kpar2, mass, bending, width, slices=300):
    """Semiconductor to metal through U(x)=bending*(1-x/width)^2."""
    km = np.sqrt(K_METAL**2 - kpar2)
    psi, p = np.ones_like(kx) + 0j, -1j * km     # p is psi'/mass
    d = width / slices
    for x in (np.arange(slices) + 0.5) * d:
        u = bending * (1 - x / width)**2
        q = np.sqrt(kx**2 - mass * u / C + 0j)
        c, s = np.cos(q * d), np.sin(q * d)
        psi, p = psi * c + mass * p * s / q, -psi * q * s / mass + p * c
    incident = (psi - mass * p / (1j * kx)) / 2
    reflected = (psi + mass * p / (1j * kx)) / 2
    return km * mass / kx / abs(incident)**2, abs(reflected / incident)**2


def mean_transmission(k, mass, bending, width):
    k = np.atleast_1d(k)[:, None]
    c, w = gauss(0, 1, 32)
    t, _ = transmission(k * c, k**2 * (1 - c**2), mass, bending, width)
    return (2 * c * w * t).sum(axis=1)


def depletion_width(bending, n, eps):
    return np.sqrt(2 * eps * sc.epsilon_0 * bending / (sc.e * n * 1e27)) * 1e9


# Example inputs (rough values for n-type InGaAs; the heavy valley is hypothetical)
n = 0.01                                         # nm^-3
light, heavy, alpha = 0.043, 0.20, 1.2
barrier, eps = 0.20, 14.0
kF = fermi_k(n)
M = kF**2 / (4 * np.pi)

# Mass independence, from the injected current
for mass in (0.02, light, heavy, 1.0):
    assert abs(at_density(band(mass, mass, mass), n)[2] / M - 1) < 1e-5
data = {m: at_density(band(m, m, m), n) for m in (light, heavy)}
kane = at_density(band(light, light, light, alpha), n)
assert abs(kane[2] / M - 1) < 1e-5

# Explicit count of transverse modes in a periodic box
side = 400.0
grid = 2 * np.pi / side * np.arange(-100, 101)
count = int((grid[:, None]**2 + grid**2 < kF**2).sum())
assert abs(count / side**2 / M - 1) < 0.01

# Velocity times density of states
speed = {}
for m in (light, heavy):
    e = band(m, m, m)
    slope = (e(kF + 1e-4, 0, 0) - e(kF - 1e-4, 0, 0)) / 2e-4
    speed[m] = slope * sc.e * 1e-9 / sc.hbar     # m/s
    g_area = sc.e**2 * data[m][1] * 1e27 / sc.e * speed[m] / 4
    assert abs(g_area / (G0 * M * 1e18) - 1) < 1e-4

# Fixed Fermi energy: modes = m E/(2 pi hbar^2)
fixed = {m: response(band(m, m, m), 0.1)[1] for m in (light, heavy)}
for m in fixed:
    assert abs(fixed[m] / (m * 0.1 / (4 * np.pi * C)) - 1) < 1e-5

# Ellipsoids, silicon-like rough masses; band joining at the zone boundary is neglected
ml, mt = 0.92, 0.19
md = (ml * mt**2)**(1 / 3)
n_si = 0.3
k_si = fermi_k(n_si / 6)
along = at_density(band(ml, mt, mt), n_si / 6)[2]
across = at_density(band(mt, ml, mt), n_si / 6)[2]
base = k_si**2 / (4 * np.pi)
assert abs(along / base / np.sqrt(md / ml) - 1) < 1e-4
assert abs(across / base / np.sqrt(md / mt) - 1) < 1e-4
scaled = at_density(band(3 * ml, 3 * mt, 3 * mt), n_si / 6)[2]
assert abs(scaled / along - 1) < 1e-4
only_x = at_density(band(heavy / 2, heavy, heavy), n)[2] / M
assert abs(only_x / 2**(1 / 3) - 1) < 1e-4
six_iso = 6 * at_density(band(heavy, heavy, heavy), n / 6)[2] / M
assert abs(six_iso / 6**(1 / 3) - 1) < 1e-4
M_si = 2 * along + 4 * across
M_one = fermi_k(n_si)**2 / (4 * np.pi)
assert M_si > M_one
si_factor = thermal(n_si / 6, md)[1] / base

# Temperature
hot = {m: thermal(n, m) for m in (light, heavy)}
loss = 1 - hot[light][1] / M
assert abs(loss / (np.pi**2 / 12 * (KT / data[light][0])**2) - 1) < 0.02
for m in (light, heavy):
    closed = m * KT / (4 * np.pi * C) * np.log1p(np.exp(hot[m][0] / KT))
    assert abs(hot[m][1] / closed - 1) < 1e-5
dilute = 1e-7                                    # nm^-3
dilute_G = {}
for m in (light, heavy):
    dilute_G[m] = G0 * thermal(dilute, m)[1] * 1e18
    classical = dilute * 1e27 * sc.e**2 / np.sqrt(2 * np.pi * m * sc.m_e * sc.k * 300)
    assert abs(dilute_G[m] / classical - 1) < 2e-3
hot_kane = thermal(n, light, alpha)
L_gap, L_mass = 0.5, 0.29                        # rough L-valley values
L_density = 8 * (L_mass * KT / (4 * np.pi * C))**1.5 * np.exp((hot_kane[0] - L_gap) / KT)

# Interface: wave matching and Schottky barrier (depletion approximation, no image force)
flat = {m: mean_transmission(kF, m, 0.0, 1.0)[0] for m in (light, heavy)}
cosine = 0.8
kx, kp2 = np.array([kF * cosine]), np.array([kF**2 * (1 - cosine**2)])
for m in (light, heavy):
    v1, v2 = kx / m, np.sqrt(K_METAL**2 - kp2)
    step = 4 * v1 * v2 / (v1 + v2)**2
    assert abs(transmission(kx, kp2, m, 0.0, 1.0)[0] / step - 1)[0] < 1e-8
contact, widths, bends = {}, {}, {}
for m in (light, heavy):
    mu = hot[m][0]
    bends[m] = barrier + mu
    widths[m] = depletion_width(bends[m], n, eps)
    t, r = transmission(kx, kp2, m, bends[m], widths[m])
    assert abs(t + r - 1)[0] < 1e-8

    def rhs(x, y):
        u = bends[m] * (1 - x / widths[m])**2
        return [m * y[1], -(kx[0]**2 - m * u / C) / m * y[0]]
    start = [1 + 0j, -1j * np.sqrt(K_METAL**2 - kp2[0])]
    end = solve_ivp(rhs, (0, widths[m]), start, rtol=1e-9, atol=1e-11).y[:, -1]
    amplitude = (end[0] - m * end[1] / (1j * kx[0])) / 2
    t_ode = -start[1].imag * m / kx[0] / abs(amplitude)**2
    assert abs(t[0] / t_ode - 1) < 2e-3
    e, w = thermal_grid(mu)
    k = np.sqrt(m * e / C)
    passed = (w * k**2 / (4 * np.pi) * mean_transmission(k, m, bends[m], widths[m])).sum()
    contact[m] = resistivity(passed)
assert contact[heavy] > contact[light] > resistivity(hot[light][1])

print(f"density n = {n*1e21:.3g} cm^-3; kF = {kF:.4f} 1/nm")
print(f"conductance quantum 2e^2/h = {G0:.5e} S")
print(f"modes per area and spin = {M:.5f} 1/nm^2")
print(f"box of side {side:.0f} nm: counted {count}, formula {M*side**2:.1f} modes")
print(f"Sharvin G/A = {G0*M*1e14:.4e} S/cm^2")
print(f"resistivity limit, any isotropic mass = {resistivity(M):.4e} ohm cm^2")
for m in (light, heavy):
    print(f"--- isotropic parabolic mass {m:.3f} m0")
    print(f"E_F = {data[m][0]:.4f} eV; E_F/kT at 300 K = {data[m][0]/KT:.2f}")
    print(f"v_F = {speed[m]:.4e} m/s; DOS = {data[m][1]:.5f} 1/(eV nm^3)")
    print(f"limit from injected current = {resistivity(data[m][2]):.4e} ohm cm^2")
    print(f"modes at fixed E_F = 0.1 eV: {fixed[m]:.5f} 1/nm^2")
    print(f"300 K: mu = {hot[m][0]:.4f} eV; modes/zero-T modes = {hot[m][1]/M:.4f}")
    print(f"300 K limit = {resistivity(hot[m][1]):.4e} ohm cm^2")
    print(f"no barrier, 0 K: mean transmission to metal = {flat[m]:.4f}")
    print(f"barrier: bending {bends[m]:.4f} eV, depletion width {widths[m]:.3f} nm")
    print(f"300 K resistivity with barrier = {contact[m]:.3e} ohm cm^2")
    print(f"300 K mean transmission with barrier = {resistivity(hot[m][1])/contact[m]:.4f}")
    print(f"300 K, n = {dilute*1e21:.1e} cm^-3: G/A = {dilute_G[m]*1e-4:.4e} S/cm^2")
print("--- comparisons and neglected effects")
print(f"kT at 300 K = {KT:.5f} eV; barrier height = {barrier:.2f} eV; eps_r = {eps:.1f}")
print(f"metal k_F = {K_METAL:.1f} 1/nm; metal/semiconductor modes = {(K_METAL/kF)**2:.1f}")
print(f"heavy/light resistivity with barrier = {contact[heavy]/contact[light]:.2f}")
print(f"heavy/light modes at fixed E_F = {fixed[heavy]/fixed[light]:.3f}")
print(f"light/heavy G/A in dilute limit = {dilute_G[light]/dilute_G[heavy]:.3f}")
print(f"nonparabolic alpha = {alpha:.1f} 1/eV: E_F = {kane[0]:.4f} eV")
print(f"nonparabolic limit at 0 K = {resistivity(kane[2]):.4e} ohm cm^2")
print(f"nonparabolic 300 K modes/zero-T modes = {hot_kane[1]/M:.4f}")
print(f"L valleys: offset {L_gap:.2f} eV, mass {L_mass:.2f} m0, n_L/n = {L_density/n:.2e}")
print(f"halving only m_x: modes multiplied by {only_x:.4f}")
print(f"six isotropic valleys / one valley, same n: modes ratio = {six_iso:.4f}")
print(f"--- silicon: n = {n_si*1e21:.2e} cm^-3, m_l = {ml:.2f}, m_t = {mt:.2f} m0")
print(f"density-of-states mass per valley = {md:.4f} m0")
print(f"valley factors: long axis {along/base:.4f}, short axis {across/base:.4f}")
print(f"silicon ellipsoid limit at 0 K = {resistivity(M_si):.4e} ohm cm^2")
print(f"one isotropic valley, same n = {resistivity(M_one):.4e} ohm cm^2")
print(f"silicon ellipsoid/one-valley modes = {M_si/M_one:.4f}")
print(f"silicon 300 K modes/zero-T modes = {si_factor:.4f}")
print("all assertions hold")
```

Printed output:

```
density n = 1e+19 cm^-3; kF = 0.6665 1/nm
conductance quantum 2e^2/h = 7.74809e-05 S
modes per area and spin = 0.03535 1/nm^2
box of side 400 nm: counted 5649, formula 5656.2 modes
Sharvin G/A = 2.7390e+08 S/cm^2
resistivity limit, any isotropic mass = 3.6509e-09 ohm cm^2
--- isotropic parabolic mass 0.043 m0
E_F = 0.3936 eV; E_F/kT at 300 K = 15.23
v_F = 1.7944e+06 m/s; DOS = 0.03811 1/(eV nm^3)
limit from injected current = 3.6509e-09 ohm cm^2
modes at fixed E_F = 0.1 eV: 0.00898 1/nm^2
300 K: mu = 0.3922 eV; modes/zero-T modes = 0.9964
300 K limit = 3.6640e-09 ohm cm^2
no barrier, 0 K: mean transmission to metal = 0.9435
barrier: bending 0.5922 eV, depletion width 9.573 nm
300 K resistivity with barrier = 2.562e-08 ohm cm^2
300 K mean transmission with barrier = 0.1430
300 K, n = 1.0e+14 cm^-3: G/A = 8.0394e+03 S/cm^2
--- isotropic parabolic mass 0.200 m0
E_F = 0.0846 eV; E_F/kT at 300 K = 3.27
v_F = 3.8580e+05 m/s; DOS = 0.17725 1/(eV nm^3)
limit from injected current = 3.6509e-09 ohm cm^2
modes at fixed E_F = 0.1 eV: 0.04177 1/nm^2
300 K: mu = 0.0771 eV; modes/zero-T modes = 0.9262
300 K limit = 3.9417e-09 ohm cm^2
no barrier, 0 K: mean transmission to metal = 0.5107
barrier: bending 0.2771 eV, depletion width 6.548 nm
300 K resistivity with barrier = 1.730e-07 ohm cm^2
300 K mean transmission with barrier = 0.0228
300 K, n = 1.0e+14 cm^-3: G/A = 3.7279e+03 S/cm^2
--- comparisons and neglected effects
kT at 300 K = 0.02585 eV; barrier height = 0.20 eV; eps_r = 14.0
metal k_F = 12.0 1/nm; metal/semiconductor modes = 324.2
heavy/light resistivity with barrier = 6.75
heavy/light modes at fixed E_F = 4.651
light/heavy G/A in dilute limit = 2.157
nonparabolic alpha = 1.2 1/eV: E_F = 0.2916 eV
nonparabolic limit at 0 K = 3.6509e-09 ohm cm^2
nonparabolic 300 K modes/zero-T modes = 0.9897
L valleys: offset 0.50 eV, mass 0.29 m0, n_L/n = 4.24e-04
halving only m_x: modes multiplied by 1.2599
six isotropic valleys / one valley, same n: modes ratio = 1.8171
--- silicon: n = 3.00e+20 cm^-3, m_l = 0.92, m_t = 0.19 m0
density-of-states mass per valley = 0.3214 m0
valley factors: long axis 0.5911, short axis 1.3007
silicon ellipsoid limit at 0 K = 1.9555e-10 ohm cm^2
one isotropic valley, same n = 3.7814e-10 ohm cm^2
silicon ellipsoid/one-valley modes = 1.9337
silicon 300 K modes/zero-T modes = 0.9761
all assertions hold
```
